Phonon emission by a slow electron in a polar crystal

**The situation**

In electron-beam lithography, many secondary electrons are set free in the wafer beneath the resist. Once such an electron has too little energy to excite other electrons, it can still lose energy to the lattice. In a polar crystal one way is to emit longitudinal-optical (LO) phonons, whose electric field acts on its charge.

Take one electron of mass m in an otherwise empty, isotropic, parabolic band. Its energy E is measured from the band bottom. All LO phonons have the same angular frequency ω (written ω_LO where the name helps), and the lattice is at zero temperature. The Hamiltonian is

H = p²/2m + Σ_q ħω b_q†b_q + Σ_q (V_q b_q e^{iq·r} + V_q* b_q† e^{−iq·r}).

The crystal has volume Ω, static dielectric constant εs and high-frequency dielectric constant ε∞, the latter without the lattice response. Write κ = 1/ε∞ − 1/εs. The Fröhlich constant is

α = (e²κ/4πε₀ħ)(m/2ħω)^{1/2}.

Coupling is weak, α ≪ 1, and rates are wanted to leading order in α.

**Part (a). Find |V_q|² from the dielectric constants, and express it through α.**

*Model answer.* Place two electrons at rest at r₁ and r₂. If the lattice does not respond, their Coulomb energy is screened by ε∞. When it has fully responded, the energy is screened by εs. The phonon terms must supply the difference.

With the charges fixed, define ρ_q = e^{iq·r₁} + e^{iq·r₂}. Each mode contributes

ħω b†b + V_qρ_q b + V_q*ρ_q* b†
= ħω (b† + V_qρ_q/ħω)(b + V_q*ρ_q*/ħω) − |V_q|²|ρ_q|²/ħω.

Multiplying out the product confirms the equality. The shifted operators obey the same commutation rule as b and b†, so the first term has lowest value zero, and the lattice lowers the energy by the last term. With r = r₁ − r₂,

|ρ_q|² = 2 + 2 cos(q·r).

The 2 is the self-energy of the two charges and does not depend on their distance. The interaction is therefore

U(r) = −Σ_q (2|V_q|²/ħω) cos(q·r).

It must equal

U(r) = (e²/4πε₀r)(1/εs − 1/ε∞) = −e²κ/(4πε₀r).

For a large crystal, 1/(4πr) = (1/Ω)Σ_q cos(q·r)/q². Equating the coefficients of cos(q·r) gives 2|V_q|²/ħω = e²κ/(ε₀Ωq²), or

|V_q|² = e²κħω/(2ε₀Ωq²).

The definition of α gives e²κ = 4πε₀ħα(2ħω/m)^{1/2}. Inserting this,

|V_q|² = (2πα/Ωq²) ħ²ω (2ħω/m)^{1/2} = (4πα/Ωq²)(ħω)²(ħ/2mω)^{1/2}.

The last form uses (2ħω/m)^{1/2} = 2(ħω/2m)^{1/2}. The factor 1/q² favours phonons of long wavelength, as expected of a Coulomb force.

**Part (b). Derive the emission rate Γ(E), and discuss it near threshold and at high energy.**

*Model answer.* Choose units with ħ = ω = 2m = 1. The unit of energy is then ħω, the unit of rate is ω, and the unit of wavevector is (2mω/ħ)^{1/2}. An electron of wavevector k has energy x = E/ħω = k², and |V_q|² = 4πα/(Ωq²).

Emission of a phonon q takes the electron from k to k − q. At zero temperature no phonon is present at the start, so the matrix element squared is |V_q|², without a thermal factor. Fermi's golden rule gives

Γ = 2π Σ_q |V_q|² δ(k² − |k − q|² − 1).

Let μ be the cosine of the angle between k and q. Then

k² − |k − q|² − 1 = 2kqμ − q² − 1.

The sum becomes Ω/(2π)³ times an integral with volume element 2πq² dq dμ. The volume Ω cancels, and so does q², leaving

Γ = 2π · 4πα · 2π/(8π³) ∫dq ∫dμ δ(2kqμ − q² − 1)
= 2α ∫dq ∫dμ δ(2kqμ − q² − 1).

As a function of μ, the argument of the delta function has slope 2kq. The angular integral is therefore 1/(2kq), provided the root

μ₀ = (q² + 1)/(2kq)

does not exceed 1. It is positive, so the lower limit −1 sets no further condition. The requirement μ₀ ≤ 1 is q² − 2kq + 1 ≤ 0, which has solutions only for k ≥ 1 and confines q to

q₋ ≤ q ≤ q₊, q± = k ± (k² − 1)^{1/2}.

Hence

Γ = (α/k) ∫ dq/q = (α/k) ln(q₊/q₋).

The product of the two limits is k² − (k² − 1) = 1, so q₋ = 1/q₊ and ln(q₊/q₋) = 2 ln q₊. With s = (k² − 1)^{1/2},

ln q₊ = ln[s + (s² + 1)^{1/2}] = arcsinh s.

Restoring the units gives, for E > ħω,

Γ(E) = 2αω (ħω/E)^{1/2} arcsinh[(E/ħω − 1)^{1/2}].

Below ħω the rate vanishes, since the electron cannot pay for a phonon.

Just above threshold, put E = ħω(1 + δ) with δ ≪ 1. Then arcsinh √δ ≈ √δ and

Γ ≈ 2αω √δ.

The rate starts from zero because q₊ and q₋ coincide at threshold: the range of allowed phonons closes up.

At high energy, arcsinh (x − 1)^{1/2} ≈ ln(2√x), so

Γ ≈ αω ln(4x)/√x.

The factor 1/√x = 1/k comes from the angular integral and wins over the logarithm, so the rate falls.

Between these limits there is one maximum. Put k = cosh u, so that Γ = 2αω u/cosh u. The derivative is zero when u tanh u = 1. The left side grows steadily from zero with u, so there is one solution.

**Part (c). Show that at E = 2ħω the rate is 1.25 αω_LO. Which phonons are emitted, and in which directions?**

*Model answer.* Here x = 2 and k = √2, so (x − 1)^{1/2} = 1 and

Γ = (2/√2) αω arcsinh 1 = √2 ln(1 + √2) αω = 1.2465 αω.

To three figures this is 1.25 αω_LO. The formula also gives 1.0753 αω at E = 1.5ħω and 1.3170 αω at E = 4ħω, so the rate changes slowly in this range.

The phonon wavevectors run from √2 − 1 to √2 + 1 in units of (2mω/ħ)^{1/2}. Within this range the weight is dq/q, so equal ratios of wavevector carry equal probability. Half of the emitted phonons have q below 1, because 1 is the geometric mean of the limits.

For the direction, write

μ₀ = (q + 1/q)/(2k).

Since q + 1/q is at least 2, with equality at q = 1, the cosine is at least 1/k = 1/√2. Every phonon is therefore emitted within 45° of the electron's initial direction. At both ends of the range μ₀ = 1, and the phonon goes straight forward. At the upper end the electron is thrown backwards, since k − q₊ = −1. At the lower end it continues forwards, since k − q₋ = +1.

**Part (d). Does the electron go on emitting phonons at this rate?**

*Model answer.* No. After one emission the electron has E = ħω, where Γ = 0. The result in (c) is the probability per unit time of the first emission. If P(t) is the probability that no phonon has yet been emitted, then

dP/dt = −ΓP, P(t) = exp(−Γt).

The mean number of phonons emitted by time t is 1 − exp(−Γt), and phonons appear at the rate Γ exp(−Γt). This equals 1.25 αω only while Γt ≪ 1.

The statement needs one refinement. A state that decays at rate Γ has an energy spread of about ħΓ, so some electrons end slightly above threshold, by δ of order α. By (b), their rate for a second emission is of order αω√δ, which is smaller than Γ by a factor of order √α. During times of order 1/Γ, a second emission therefore becomes negligible as α → 0. Much later it need not be negligible for that part of the electrons.

The exponential law can be compared with a direct solution of the Schrödinger equation in the space of states with no phonon or one phonon. Group the one-phonon states by final electron energy k′². The integral over directions used in (b) gives their squared coupling per unit energy,

J = (α/2πk) ln[(k + k′)/|k − k′|].

At k′ = 1, 2πJ reproduces Γ. The final energies were cut off at 20ħω and divided into 1500 equal steps, with the directions summed numerically. The resulting matrix was diagonalized, and a straight line was fitted to ln P between t = 0.5/Γ and t = 2/Γ. For α = 0.005 the fitted decay rate is 1.2417 αω, which is 0.4 % below the golden-rule value. Removing the energy cutoff changes it only slightly, to 1.2409 αω.

**Part (e). Evaluate the result for an electron in a GaAs wafer. Use the rough typical values ħω = 36 meV, m = 0.067 mₑ, ε∞ = 10.9 and εs = 12.9.**

*Model answer.* The electron energy is 2 × 36 = 72 meV. The dielectric factor is

κ = 1/10.9 − 1/12.9 = 0.01422,

and (e²/4πε₀ħ)(m/2ħω)^{1/2} = 5.032, so

α = 5.032 × 0.01422 = 0.0716.

Coupling is weak. With ω = 5.469 × 10¹³ s⁻¹,

Γ = 1.2465 × 0.0716 × 5.469 × 10¹³ s⁻¹ = 4.88 × 10¹² s⁻¹.

The mean time to emission is 1/Γ = 0.205 ps. The speed is (2E/m)^{1/2} = 6.15 × 10⁷ cm/s, and the mean path before emission is

6.15 × 10⁷ cm/s × 0.205 × 10⁻¹² s = 1.26 × 10⁻⁵ cm = 126 nm.

The inputs are rough, and κ is a small difference of two similar numbers. No more than two figures of these results are physically meaningful; the third only lets the arithmetic be followed.

The phonon wavevectors run from 0.104 to 0.607 nm⁻¹, that is, wavelengths 2π/q from about 60 down to 10 nm. These are long compared with the lattice constant, roughly 0.6 nm, which supports the use of a dielectric continuum and a single phonon frequency.

**Part (f). Which assumptions matter most for a real wafer? May the result be used in the resist film?**

*Model answer.* Of the effects estimated here, temperature changes the LO phonon scattering rate most. In a wafer at 300 K each mode holds on average

N = 1/[exp(ħω/k_BT) − 1] = 0.331

phonons. Emission is multiplied by 1 + N and becomes 6.49 × 10¹² s⁻¹. The electron can now also absorb a phonon. The condition in the delta function becomes 2kqμ − q² + 1 = 0, with root μ₀ = (q² − 1)/(2kq). Requiring −1 ≤ μ₀ ≤ 1 gives the limits (k² + 1)^{1/2} ± k, whose product is again 1. The steps of (b) then lead to

Γ_abs = 2αωN arcsinh(k)/k.

At k = √2 this is 2.10 × 10¹² s⁻¹. The total LO scattering rate is 8.59 × 10¹² s⁻¹, or 1.76 times the zero-temperature rate. The electron also no longer stops at E = ħω, since it may absorb a phonon and rise again.

The other estimates keep E = 72 meV.

*Band shape.* Replace E by E(1 + aE) in the relation between energy and k², with a = (1 − m/mₑ)²/E_g = 0.613 eV⁻¹ for a gap E_g = 1.42 eV. Let E′ = 36 meV be the final energy, and let k and k′ be the new wavevectors in the units of (b). The two-band model multiplies each transition by the overlap

G = {[(1 + aE)(1 + aE′)]^{1/2} + a(EE′)^{1/2}μ′}² / [(1 + 2aE)(1 + 2aE′)],

where μ′ is the cosine of the angle between k and k′. The golden rule becomes

Γ = αω k′(1 + 2aE′) ∫dμ′ G/(k² + k′² − 2kk′μ′).

Numerical integration from −1 to 1, with α held fixed, lowers the zero-temperature rate by 2.8 %.

*Acoustic phonons.* Their squared coupling through the deformation potential is D²ħq/(2dvΩ), where D is the deformation potential, d the mass density and v the sound speed. The golden rule with D = 8 eV, d = 5.32 g/cm³ and v = 5.2 × 10⁵ cm/s, integrated numerically over q with thermal occupations, gives 8.5 × 10⁹ s⁻¹ at 0 K and 2.8 × 10¹¹ s⁻¹ at 300 K. These are 0.2 % and 6 % of the LO emission rate at 0 K. GaAs is also piezoelectric, so acoustic phonons carry an electric field as well. With a piezoelectric constant of 0.16 C/m², this adds roughly 2 × 10⁹ s⁻¹ at 0 K and, with the screening by 10¹⁶ electrons per cm³, 1.5 × 10¹¹ s⁻¹ at 300 K. The acoustic total at 300 K is then about a tenth of the LO emission rate at 0 K.

*Other electrons.* For n = 10¹⁶ cm⁻³ at 300 K, the occupation of a final state is (n/N_c) exp(−E′/k_BT) = 0.006, with N_c = 2(mk_BT/2πħ²)^{3/2}. Blocking is slight. The plasmon energy ħ(ne²/ε₀ε∞m)^{1/2} is 4.3 meV, well below 36 meV, which suggests weak screening of the LO field. Both quantities grow with doping, so a heavily doped wafer needs a separate treatment. Collisions with the dopant ions and with the other electrons are not part of Γ. At this density the ions alone, treated in the Born approximation with Debye screening, scatter the electron at about 10¹³ s⁻¹. That is more often than it emits LO phonons, but these collisions mostly turn it through small angles and take almost no energy. Collisions with the other electrons are similarly frequent and do exchange energy. At this density and 300 K they remove on balance about a tenth as much energy per unit time as the LO phonons do. The free path in (e) is therefore a length along the track between LO emissions, not between all collisions.

*Electric field.* An electron moving along the force gains one phonon energy per free path in a field of 0.036 V/126 nm = 0.0029 MV/cm. The energy can be treated as fixed between emissions only in fields well below this.

*Finite coupling.* The level width ħΓ is 3.2 meV, about 9 % of ħω. The one-phonon calculation of (d), repeated at α = 0.0716, gives 1.18 αω, which is 5.4 % below the golden rule. Removing the energy cutoff lowers it to 1.17 αω, or 6.3 % below. This departure is not the full correction of next order in α. In that space the final electron cannot be surrounded by further phonons, so its own energy shift, also of order α, is missing. The figure therefore fixes neither the size nor the sign of the true correction.

For the resist film the answer is no. Take rough model values for a polar polymer: a phonon energy of 100 meV, the free-electron mass, ε∞ = 2.2 and εs = 3.9. The same definition gives α = 2.31. The formula would then predict a level width

ħΓ = 1.2465 × 2.31 ħω ≈ 2.9 ħω,

which exceeds the electron's whole energy of 2ħω. A state so broad has no well-defined energy between emissions, and the golden rule contradicts its own premise. Part of εs − ε∞ in a polymer comes from slow reorientation of dipoles, not from the 100 meV vibration, so α = 2.31 is an upper estimate. Even εs = 2.6 would give α ≈ 0.8 and a width of about ħω, still far from weak coupling. A polymer is also disordered, so a plane wave in a parabolic band is itself a doubtful starting point. The result serves for slow electrons in a weakly polar, lightly doped crystal, with the thermal factors restored when the wafer is warm. In GaAs, slow means below about 0.3 eV. There the L valleys open, and scattering into them soon becomes faster than the LO emission computed here, so the high-energy limit of (b) is not the main rate in that material. A silicon wafer is not polar, and the result does not apply to it.
